# Laplace-transformed MP2 without canonical orbitals: a numerical check

```python
# Result under test: the closed-shell MP2 energy equals
#   E2 = - integral_0^inf e2(t) dt,
#   e2(t) = sum X_mm' Y_nn' X_ll' Y_ss' (mn|ls) [2 (m'n'|l's') - (m's'|l'n')],
#   X(t) = exp[t P (F - m S)] P,   Y(t) = exp[-t Q (F - m S)] Q,
# so that it can be computed without canonical orbitals.
# F: Fock matrix, S: overlap, P: occupied projector of one spin (P S P = P),
# Q = S^-1 - P: virtual projector, m ("level"): a number inside the gap,
# (mn|ls): atomic-orbital repulsion integrals. Hartree atomic units.
from math import comb
import numpy as np
from scipy import constants, linalg, optimize
from pyscf import ao2mo, fci, gto, scf

H_X, H_Z = 1.43, 1.11          # hydrogen coordinates in bohr, oxygen at origin
LEVEL = -0.10                  # chosen number inside the gap, hartree
ATOMS = [["O", (0.0, 0.0, 0.0)], ["H", (H_X, 0.0, H_Z)], ["H", (-H_X, 0.0, H_Z)]]


def hartree_fock(basis):
    mol = gto.M(atom=ATOMS, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
    mf.kernel()
    assert mf.converged
    fock, overlap = mf.get_fock(), mf.get_ovlp()
    energies, orbitals = linalg.eigh(fock, overlap)
    return mol, mf, fock, overlap, energies, orbitals


def pair_integrals(eri, occ, vir):
    """(ia|jb) for given occupied and virtual orbital coefficients."""
    result = eri
    for coeff in (occ, vir, occ, vir):
        result = np.tensordot(result, coeff, axes=(0, 0))
    return result


def exchanged(g):
    """Swap second and fourth index: (ia|jb) -> (ib|ja)."""
    return g.transpose(0, 3, 2, 1)


def denominators(e_occ, e_vir):
    gap = e_vir[None, :] - e_occ[:, None]
    return gap[:, :, None, None] + gap[None, None, :, :]


def mp2_parts(g, delta):
    """Coulomb and exchange parts of the MP2 energy."""
    return np.array([-2 * np.sum(g * g / delta), np.sum(g * exchanged(g) / delta)])


def determinant_sum(mol, mf, energies, orbitals):
    """Second-order energy from all excited determinants: -sum |<K|H|0>|^2/(E_K-E_0)."""
    n, nocc = len(energies), mol.nelectron // 2
    nelec, nstr = (nocc, nocc), comb(n, nocc)
    h1 = orbitals.T @ mf.get_hcore() @ orbitals
    g = ao2mo.restore(1, ao2mo.full(mol, orbitals), n)
    reference = np.zeros((nstr, nstr))
    reference[0, 0] = 1.0
    solver = fci.direct_spin1
    h2 = solver.absorb_h1e(h1, g, n, nelec, 0.5)
    column = np.asarray(solver.contract_2e(h2, reference, n, nelec))
    # the zeroth-order operator is diagonal, so acting on ones gives its diagonal
    zeroth = np.asarray(solver.contract_1e(np.diag(energies),
                                           np.ones((nstr, nstr)), n, nelec))
    excited = reference == 0
    e2 = -np.sum(column[excited] ** 2 / (zeroth[excited] - zeroth[0, 0]))
    return column[0, 0] + mol.energy_nuc(), e2, nstr ** 2


def occupied_projector(fock, overlap, level):
    """Newton iteration for the matrix sign function; no diagonalization."""
    one = np.eye(len(fock))
    sign = linalg.solve(overlap, fock) - level * one
    for _ in range(30):
        sign = 0.5 * (sign + linalg.inv(sign))
    projector = 0.5 * (one - sign) @ linalg.inv(overlap)
    return 0.5 * (projector + projector.T)


def pseudo_densities(t, fock, overlap, p, q, level):
    shifted = fock - level * overlap
    return linalg.expm(t * p @ shifted) @ p, linalg.expm(-t * q @ shifted) @ q


def ao_integrand(eri, x, y):
    """Coulomb and exchange parts of e2(t) from the pseudo-densities."""
    z = pair_integrals(eri, x, y)
    return np.array([2 * np.sum(z * eri), -np.sum(z * exchanged(eri))])


def cholesky_orbitals(projector, count):
    rest, columns = projector.copy(), []
    for _ in range(count):
        k = np.argmax(np.diag(rest))
        v = rest[:, k] / np.sqrt(rest[k, k])
        columns.append(v)
        rest = rest - np.outer(v, v)
    return np.array(columns).T


def fitted_quadrature(npoints, xmin, xmax):
    """Points and weights for 1/x by least squares of the relative error."""
    x = np.geomspace(xmin, xmax, 300)

    def solve(log_t):
        basis = x[:, None] * np.exp(-np.outer(x, np.exp(log_t)))
        w = linalg.lstsq(basis, np.ones_like(x))[0]
        return w, 1 - basis @ w

    start = np.log(np.geomspace(0.3 / xmax, 2 / xmin, npoints))
    fit = optimize.least_squares(lambda p: solve(p)[1], start, jac="3-point",
                                 xtol=1e-13, ftol=1e-13, gtol=1e-14, max_nfev=200)
    log_t = np.sort(fit.x)
    return np.exp(log_t), solve(log_t)[0]


def relative_error(t, w, xmin, xmax):
    x = np.geomspace(xmin, xmax, 20000)
    return np.max(np.abs(1 - x * (np.exp(-np.outer(x, t)) @ w)))


# --- spin-summed formula against the sum over determinants, minimal basis ---
mol, mf, fock, overlap, eps, orb = hartree_fock("sto-3g")
nocc = mol.nelectron // 2
g = pair_integrals(mol.intor("int2e"), orb[:, :nocc], orb[:, nocc:])
small_formula = mp2_parts(g, denominators(eps[:nocc], eps[nocc:])).sum()
small_hf, small_definition, ndet = determinant_sum(mol, mf, eps, orb)
assert abs(small_hf - mf.e_tot) < 1e-8
assert abs(small_formula - small_definition) < 1e-8
print("Water, O at origin, H at (+-x,0,z): x, z = %.2f, %.2f bohr" % (H_X, H_Z))
print("STO-3G determinants, reference included: %d" % ndet)
print("STO-3G E2, determinant sum: %.8f hartree" % small_definition)
print("STO-3G E2, orbital formula: %.8f hartree" % small_formula)

# --- canonical reference values in the larger basis ---
mol, mf, fock, overlap, eps, orb = hartree_fock("cc-pvdz")
eri = mol.intor("int2e")
nao, nocc = len(eps), mol.nelectron // 2
occ, vir, e_occ, e_vir = orb[:, :nocc], orb[:, nocc:], eps[:nocc], eps[nocc:]
g = pair_integrals(eri, occ, vir)
delta = denominators(e_occ, e_vir)
canonical = mp2_parts(g, delta)
e2_exact = canonical.sum()
xmin, xmax = delta.min(), delta.max()
assert e_occ[-1] < LEVEL < e_vir[0]
print("cc-pVDZ: basis functions %d, occupied %d, virtual %d" % (nao, nocc, nao - nocc))
print("RHF energy: %.8f hartree" % mf.e_tot)
print("Lowest and highest occupied energy: %.5f, %.5f hartree" % (e_occ[0], e_occ[-1]))
print("Lowest and highest virtual energy: %.5f, %.5f hartree" % (e_vir[0], e_vir[-1]))
print("Chosen level m in the gap: %.2f hartree" % LEVEL)
print("Smallest and largest denominator: %.5f, %.5f hartree" % (xmin, xmax))
print("Canonical E2: %.8f hartree" % e2_exact)
print("  Coulomb part %.8f, exchange part %.8f hartree" % tuple(canonical))

# --- projectors from the Fock and overlap matrices, without orbitals ---
p = occupied_projector(fock, overlap, LEVEL)
q = linalg.inv(overlap) - p
assert np.max(np.abs(p - mf.make_rdm1() / 2)) < 1e-6
assert abs(np.trace(p @ overlap) - nocc) < 1e-9
print("Trace of PS from the sign function: %.8f" % np.trace(p @ overlap))

# --- one value of t: damped sum, scaled orbitals, pseudo-densities ---
t_test = 0.5
damped = np.sum(g * (2 * g - exchanged(g)) * np.exp(-delta * t_test))
g_scaled = pair_integrals(eri, occ * np.exp((e_occ - LEVEL) * t_test / 2),
                          vir * np.exp(-(e_vir - LEVEL) * t_test / 2))
scaled = np.sum(g_scaled * (2 * g_scaled - exchanged(g_scaled)))
x_t, y_t = pseudo_densities(t_test, fock, overlap, p, q, LEVEL)
from_ao = ao_integrand(eri, x_t, y_t).sum()
other_level = LEVEL + 0.2
x_o, y_o = pseudo_densities(t_test, fock, overlap, p, q, other_level)
from_other = ao_integrand(eri, x_o, y_o).sum()
assert max(abs(scaled - damped), abs(from_ao - damped), abs(from_other - damped)) < 1e-9
assert np.max(np.abs(x_o - x_t)) > 1e-3
print("e2 at t = %.1f /hartree, damped canonical sum: %.8f hartree^2" % (t_test, damped))
print("  from scaled orbitals: %.8f hartree^2" % scaled)
print("  from X and Y: %.8f hartree^2" % from_ao)
print("  from X and Y with m = %.2f hartree: %.8f hartree^2" % (other_level, from_other))

# --- complete integral without orbitals, by a dense quadrature ---
step = 0.125
s = np.arange(-4.0, 4.0 + step / 2, step)
t_dense = np.exp(s - np.exp(-s))
w_dense = step * t_dense * (1 + np.exp(-s))
eta_dense = relative_error(t_dense, w_dense, xmin, xmax)
assert eta_dense < 1e-10
laplace = np.zeros(2)
for t, w in zip(t_dense, w_dense):
    laplace -= w * ao_integrand(eri, *pseudo_densities(t, fock, overlap, p, q, LEVEL))
assert np.max(np.abs(laplace - canonical)) < 1e-8
print("Orbital-free E2, %d points: %.8f hartree" % (len(s), laplace.sum()))
print("  Coulomb part %.8f, exchange part %.8f hartree" % tuple(laplace))

# --- noncanonical orbitals: Cholesky factors of the two projectors ---
loc_o, loc_v = cholesky_orbitals(p, nocc), cholesky_orbitals(q, nao - nocc)
for loc in (loc_o, loc_v):
    assert np.max(np.abs(loc.T @ overlap @ loc - np.eye(loc.shape[1]))) < 1e-8
f_oo, f_vv = loc_o.T @ fock @ loc_o, loc_v.T @ fock @ loc_v
x_loc = loc_o @ linalg.expm(t_test * (f_oo - LEVEL * np.eye(nocc))) @ loc_o.T
y_loc = loc_v @ linalg.expm(-t_test * (f_vv - LEVEL * np.eye(nao - nocc))) @ loc_v.T
assert max(np.max(np.abs(x_loc - x_t)), np.max(np.abs(y_loc - y_t))) < 1e-8
g_loc = pair_integrals(eri, loc_o, loc_v)
naive = mp2_parts(g_loc, denominators(np.diag(f_oo), np.diag(f_vv))).sum()
a = np.kron(np.eye(nocc), f_vv) - np.kron(f_oo, np.eye(nao - nocc))
amplitudes = linalg.solve_sylvester(a, a, -g_loc.reshape(a.shape)).reshape(g_loc.shape)
coupled = np.sum(amplitudes * (2 * g_loc - exchanged(g_loc)))
assert abs(coupled - e2_exact) < 1e-8
assert abs(naive - e2_exact) > 1e-4
off_diagonal = np.max(np.abs(f_oo - np.diag(np.diag(f_oo))))
print("Cholesky orbitals, largest off-diagonal F_oo: %.5f hartree" % off_diagonal)
print("  E2 from coupled amplitude equations: %.8f hartree" % coupled)
print("  E2 with diagonal denominators (wrong): %.8f hartree" % naive)
print("  error of diagonal denominators: %.6f hartree" % (naive - e2_exact))

# --- short quadratures and the bound on their energy error ---
print("Short quadratures: points, E2/hartree, error/hartree, eta, bound/hartree")
for npoints in range(2, 7):
    t_fit, w_fit = fitted_quadrature(npoints, xmin, xmax)
    eta = relative_error(t_fit, w_fit, xmin, xmax)
    rows, energy = [], 0.0
    for t, w in zip(t_fit, w_fit):
        x_t, y_t = pseudo_densities(t, fock, overlap, p, q, LEVEL)
        value = ao_integrand(eri, x_t, y_t).sum()
        energy -= w * value
        rows.append((t, w, value, -w * value,
                     np.trace(overlap @ x_t), np.trace(overlap @ y_t)))
    error, bound = energy - e2_exact, eta * abs(e2_exact)
    assert abs(error) <= bound + 1e-9      # allowance for rounding only
    print("  %d  %.8f  %.2e  %.2e  %.2e" % (npoints, energy, error, eta, bound))
assert abs(error) < 1e-4
print("Six points: t, w (1/hartree), e2 (hartree^2), -w e2 (hartree), Tr SX, Tr SY")
for row in rows:
    print("  %.6f  %.6f  %.7f  %.8f  %.5f  %.5f" % row)
print("Sum of the six contributions: %.8f hartree" % sum(r[3] for r in rows))
to_kj = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1000
print("Canonical E2: %.3f kJ/mol" % (e2_exact * to_kj))
print("Six-point error: %.6f kJ/mol" % (error * to_kj))
print("all tests passed")
```

Printed output:

```
Water, O at origin, H at (+-x,0,z): x, z = 1.43, 1.11 bohr
STO-3G determinants, reference included: 441
STO-3G E2, determinant sum: -0.03557665 hartree
STO-3G E2, orbital formula: -0.03557665 hartree
cc-pVDZ: basis functions 24, occupied 5, virtual 19
RHF energy: -76.02676537 hartree
Lowest and highest occupied energy: -20.55063, -0.49315 hartree
Lowest and highest virtual energy: 0.18542, 4.14761 hartree
Chosen level m in the gap: -0.10 hartree
Smallest and largest denominator: 1.35715, 49.39648 hartree
Canonical E2: -0.20402695 hartree
  Coulomb part -0.30498852, exchange part 0.10096158 hartree
Trace of PS from the sign function: 5.00000000
e2 at t = 0.5 /hartree, damped canonical sum: 0.09674868 hartree^2
  from scaled orbitals: 0.09674868 hartree^2
  from X and Y: 0.09674868 hartree^2
  from X and Y with m = 0.10 hartree: 0.09674868 hartree^2
Orbital-free E2, 65 points: -0.20402695 hartree
  Coulomb part -0.30498852, exchange part 0.10096158 hartree
Cholesky orbitals, largest off-diagonal F_oo: 0.16156 hartree
  E2 from coupled amplitude equations: -0.20402695 hartree
  E2 with diagonal denominators (wrong): -0.19375541 hartree
  error of diagonal denominators: 0.010272 hartree
Short quadratures: points, E2/hartree, error/hartree, eta, bound/hartree
  2  -0.21038140  -6.35e-03  1.70e-01  3.47e-02
  3  -0.20346546  5.61e-04  3.36e-02  6.86e-03
  4  -0.20396545  6.15e-05  5.90e-03  1.20e-03
  5  -0.20403848  -1.15e-05  9.69e-04  1.98e-04
  6  -0.20402723  -2.87e-07  1.52e-04  3.10e-05
Six points: t, w (1/hartree), e2 (hartree^2), -w e2 (hartree), Tr SX, Tr SY
  0.014070  0.036689  0.9079392  -0.03331132  4.71226  18.46047
  0.079706  0.098872  0.6242390  -0.06171955  3.98811  16.19607
  0.227129  0.208403  0.3057063  -0.06371019  3.45162  12.31847
  0.536836  0.441698  0.0838082  -0.03701792  2.82816  7.51607
  1.206749  0.971935  0.0082215  -0.00799079  1.90207  3.38958
  2.741987  2.344767  0.0001183  -0.00027746  0.84575  1.12418
Sum of the six contributions: -0.20402723 hartree
Canonical E2: -535.673 kJ/mol
Six-point error: -0.000752 kJ/mol
all tests passed
```
